**Step response of an open-ended RC word line**

For a uniform line of total resistance $R$ and capacitance $C$, driven by an ideal step, the far end reaches half voltage at $0.3787\,RC$, while its Elmore delay (the time integral of the remaining voltage fraction) is $RC/2$. The program asserts agreement of the modal and image series with a diagonalized resistor-capacitor network, and checks the half-voltage point by numerical Laplace inversion. It also asserts the Elmore delay and its position dependence, the impulse-response variance, the monotonic rise on a time grid, the lag under a ramp, and the Elmore corrections for separate cells and driver resistance. For a 512-cell word line with rough 130 nm class parameters, the output gives $RC=3.06$ ns, a half-voltage delay of 1.16 ns and an Elmore delay of 1.53 ns. A simple model of voltage-dependent gate capacitance lowers the half-voltage delay by about 20%. The remaining printed estimates size the driver, input edge, heating, inductance and leakage, and compare switched with linear charge in a hafnia capacitor.

## Numerical check

```python
"""Step response of a uniform, open-ended RC word line.
Result under test: the far end reaches half the step at about 0.379 R*C,
close to (4/pi^2) ln(8/pi) R*C, and its Elmore delay is R*C/2.
R, C: total line resistance and capacitance; xi = x/length; tau = t/(R*C);
v = voltage/step; shortfall = 1 - v; Elmore delay = time integral of shortfall.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erfc, expit


def modal_voltage(xi, tau, terms=200):
    k = (2 * np.arange(terms) + 1) * np.pi / 2
    return 1 - np.sum(2 / k * np.sin(k * xi) * np.exp(-k**2 * tau))


def image_voltage(tau, terms=20):
    n = np.arange(terms)
    return 2 * np.sum((-1.0)**n * erfc((2*n + 1) / (2*np.sqrt(tau))))


def network(resistors, capacitors):
    """Diagonalize a ladder; resistor j precedes capacitor j."""
    g = 1 / np.asarray(resistors, float)
    c = np.asarray(capacitors, float)
    diagonal = (g + np.append(g[1:], 0)) / c
    off_diagonal = -g[1:] / np.sqrt(c[:-1] * c[1:])
    rates, modes = eigh_tridiagonal(diagonal, off_diagonal)
    return rates, modes / np.sqrt(c)[:, None] * (modes.T @ np.sqrt(c))


def shortfall(net, times, node=-1):
    rates, amplitudes = net
    return np.exp(-np.outer(np.atleast_1d(times), rates)) @ amplitudes[node]


def half_time(net):
    return brentq(lambda t: shortfall(net, t)[0] - 0.5, 0.05, 5, xtol=1e-12)


gauss_x, gauss_w = np.polynomial.legendre.leggauss(400)
quad_t, quad_w = 10 * (gauss_x + 1), 10 * gauss_w


def elmore(net, node=-1):
    return quad_w @ shortfall(net, quad_t, node)


# Second-order finite-difference line: the open end owns half a cell.
M = 400
fd_caps = np.full(M, 1 / M)
fd_caps[-1] /= 2
fd_line = network(np.full(M, 1 / M), fd_caps)

# Modal solution against the diagonalized network, in space and time.
profile_error = max(
    abs(1 - shortfall(fd_line, tau, node)[0] - modal_voltage((node+1)/M, tau))
    for tau in (0.02, 0.1, 0.4, 1.0) for node in (39, 99, 199, 299, 399))
assert profile_error < 5e-5
image_error = max(abs(image_voltage(t) - 1 + shortfall(fd_line, t)[0])
                  for t in (0.05, 0.1, 0.4, 1.0))
assert image_error < 5e-5

# Half-voltage delay by series, network and Laplace inversion.
tau_half = brentq(lambda t: modal_voltage(1, t) - 0.5, 0.1, 1, xtol=1e-14)
tau_one_mode = 4 / np.pi**2 * np.log(8 / np.pi)
second_mode_shift = -4 / (3 * np.pi**2) * (np.pi / 8)**8
tau_half_network = half_time(fd_line)
laplace_half = float(mp.invertlaplace(
    lambda s: 1 / (s * mp.cosh(mp.sqrt(s))), tau_half, method='talbot'))
assert abs(tau_half_network - tau_half) < 5e-6
assert abs(laplace_half - 0.5) < 1e-8
assert abs(tau_half - tau_one_mode - second_mode_shift) < 3e-7

# Mean and variance by time quadrature; monotonic rise; product formula.
tau_elmore = elmore(fd_line)
assert abs(tau_elmore - 0.5) < 1e-6
for node in (99, 199, 299):
    xi = (node + 1) / M
    assert abs(elmore(fd_line, node) - (xi - xi**2 / 2)) < 1e-6
variance = 2 * quad_w @ (quad_t * shortfall(fd_line, quad_t)) - tau_elmore**2
assert abs(variance - 1 / 6) < 1e-5
assert np.all(np.diff(shortfall(fd_line, np.linspace(0.03, 3, 300))) < 0)
mode_rates = ((2 * np.arange(200000) + 1) * np.pi / 2)**2
for s in (0.5, 2.0, 10.0):
    product = np.exp(np.sum(np.log1p(s / mode_rates)))
    assert abs(product / np.cosh(np.sqrt(s)) - 1) < 1e-5

# Discrete equal cells: Elmore delay (N+1)/(2N).
for cells in (3, 8):
    ladder = network(np.full(cells, 1 / cells), np.full(cells, 1 / cells))
    assert abs(elmore(ladder) - (cells + 1) / (2 * cells)) < 1e-6


def line_current_balance(v, source):
    """Second difference of voltage, with an open far end."""
    n = len(v)
    left = np.concatenate(([source], v[:-1]))
    right = np.concatenate((v[1:], [v[-2]]))
    return n**2 * (left - 2 * v + right)


# A steadily ramped input is integrated directly to obtain its final lag.
ramp = solve_ivp(lambda t, v: line_current_balance(v, t), (0, 6),
                 np.zeros(40), method='Radau', rtol=1e-8, atol=1e-10)
assert ramp.success
ramp_lag = 6 - ramp.y[-1, -1]
assert abs(ramp_lag - 0.5) < 1e-5

# Rough typical values for a 130 nm class hafnia 1T1C memory word line.
cells = 512
pitch_um, gate_length_um, active_width_um = 0.60, 0.25, 0.30
sheet_ohm, oxide_nm, wire_fF_um = 8.0, 5.0, 0.15
step_V, driver_ohm, edge_ns = 2.5, 500.0, 0.5
length_um = cells * pitch_um
R = sheet_ohm * length_um / gate_length_um
oxide_F_m2 = 3.9 * const.epsilon_0 / (oxide_nm * 1e-9)
gate_area_m2 = gate_length_um * active_width_um * 1e-12
gate_fF = oxide_F_m2 * gate_area_m2 * 1e15
wire_fF = wire_fF_um * pitch_um
C = cells * (gate_fF + wire_fF) * 1e-15
RC_ns = R * C * 1e9
tau_90 = brentq(lambda t: modal_voltage(1, t) - 0.9, 0.5, 2)

# Actual cell count and driver resistance.
cell_resistors = np.full(cells, 1 / cells)
cell_caps = np.full(cells, 1 / cells)
cell_line = network(cell_resistors, cell_caps)
driven_resistors = cell_resistors.copy()
driven_resistors[0] += driver_ohm / R
driven_line = network(driven_resistors, cell_caps)
driver_elmore_shift = elmore(driven_line) - elmore(cell_line)
assert abs(driver_elmore_shift - driver_ohm / R) < 1e-6

# Linear input edge; delay is measured from the middle of the edge.
edge = edge_ns / RC_ns
edge_x, edge_w = np.polynomial.legendre.leggauss(24)
tau_edge = brentq(lambda t: 0.5 * edge_w @ shortfall(
    fd_line, t + edge * edge_x / 2) - 0.5, 0.2, 0.8)

# Gate capacitance falls to a fraction of its full value below threshold.
threshold_V, transition_V, low_fraction = 0.7, 0.1, 0.4
gate_share = gate_fF / (gate_fF + wire_fF)


def nonlinear_half_time(fraction):
    def rate(t, v):
        turned_on = expit((v * step_V - threshold_V) / transition_V)
        relative_c = 1 - gate_share * (1 - fraction) * (1 - turned_on)
        return line_current_balance(v, 1.0) / relative_c

    def crossing(t, v):
        return v[-1] - 0.5
    crossing.terminal = True
    run = solve_ivp(rate, (0, 2), np.zeros(100), method='BDF',
                    events=crossing, rtol=1e-7, atol=1e-9)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0]


assert abs(nonlinear_half_time(1.0) - tau_half) < 1e-4
tau_nonlinear = nonlinear_half_time(low_fraction)

# Temperature, inductance, oxide field and tunnelling leakage.
# The leakage prefactor is that of a triangular barrier. The barrier here is
# trapezoidal, so the current and its voltage drop come out several times low.
temperature_coefficient, temperature_rise = 0.003, 60.0
inductance_pH_um = 1.0
flight_ns = np.sqrt(inductance_pH_um * length_um * 1e-12 * C) * 1e9
field = step_V / (oxide_nm * 1e-9)
barrier_eV, mass_ratio = 3.1, 0.42
barrier = barrier_eV * const.e
exit_barrier = max(barrier_eV - step_V, 0) * const.e
wkb = (4 * np.sqrt(2 * mass_ratio * const.m_e)
       / (3 * const.hbar * const.e * field)
       * (barrier**1.5 - exit_barrier**1.5))
leak_A_m2 = (const.e**3 * field**2 / (8 * np.pi * const.h * barrier
             * mass_ratio) * np.exp(-wkb))
leak_drop_V = leak_A_m2 * gate_area_m2 * cells * R / 2

# Hafnia storage capacitor: linear and switched charge per area.
film_nm, film_permittivity, remanent_uC_cm2 = 10.0, 30.0, 20.0
linear_uC_cm2 = (film_permittivity * const.epsilon_0 * step_V
                 / (film_nm * 1e-9) * 100)
switched_uC_cm2 = 2 * remanent_uC_cm2

print(f"Half-voltage delay, full series: {tau_half:.6f} RC")
print(f"Half-voltage delay, one mode: {tau_one_mode:.6f} RC")
print(f"Second-mode shift, formula: {second_mode_shift:.3e} RC")
print(f"Half-voltage delay, network: {tau_half_network:.6f} RC")
print(f"Elmore delay, quadrature: {tau_elmore:.6f} RC")
print(f"Impulse-response variance: {variance:.6f} (RC)^2")
print(f"Final lag under a ramp: {ramp_lag:.6f} RC")
print(f"Single-pole half delay: {np.log(2)/2:.6f} RC")
print(f"Largest modal-network difference: {profile_error:.1e} of step")
for tau in (0.05, 0.1, 0.2, 0.5, 1.0, 2.0):
    print(f"Far-end voltage at {tau:.2f} RC: "
          f"{modal_voltage(1, tau):.5f} of step")
print(f"Cells: {cells}; pitch: {pitch_um:.2f} um")
print(f"Gate length: {gate_length_um:.2f} um; "
      f"active width: {active_width_um:.2f} um")
print(f"Line sheet resistance: {sheet_ohm:.1f} ohm/square")
print(f"Oxide thickness: {oxide_nm:.1f} nm; step: {step_V:.1f} V")
print(f"Wire capacitance: {wire_fF_um:.2f} fF/um")
print(f"Line length: {length_um:.1f} um")
print(f"Gate capacitance per cell: {gate_fF:.4f} fF")
print(f"Wire capacitance per cell: {wire_fF:.4f} fF")
print(f"Total R: {R/1000:.3f} kohm")
print(f"Total C: {C*1e15:.2f} fF")
print(f"RC: {RC_ns:.4f} ns")
print(f"Half-voltage delay: {tau_half*RC_ns:.4f} ns")
print(f"Elmore delay: {RC_ns/2:.4f} ns")
print(f"90% delay: {tau_90:.5f} RC = {tau_90*RC_ns:.4f} ns")
print(f"Cell-discreteness Elmore shift: "
      f"{(elmore(cell_line)-0.5)*RC_ns*1000:.2f} ps")
print(f"Driver resistance: {driver_ohm:.0f} ohm")
print(f"Driver shift of Elmore delay: {driver_elmore_shift*RC_ns:.4f} ns")
print(f"Driver shift of half delay: "
      f"{(half_time(driven_line)-half_time(cell_line))*RC_ns:.4f} ns")
print(f"Input edge duration: {edge_ns:.2f} ns")
print(f"Edge shift of half delay: {(tau_edge-tau_half)*RC_ns*1000:.2f} ps")
print(f"Gate threshold: {threshold_V:.2f} V; "
      f"transition width: {transition_V:.2f} V")
print(f"Gate capacitance fraction below threshold: {low_fraction:.2f}")
print(f"Half delay with variable gate C: {tau_nonlinear*RC_ns:.4f} ns")
print(f"Change from variable gate C: {100*(tau_nonlinear/tau_half-1):.1f} %")
print(f"Resistance temperature coefficient: {temperature_coefficient:.4f} 1/K")
print(f"Delay increase for {temperature_rise:.0f} K rise: "
      f"{100*temperature_coefficient*temperature_rise:.1f} %")
print(f"Line inductance: {inductance_pH_um:.1f} pH/um")
print(f"Inductive time of flight: {flight_ns*1000:.2f} ps")
print(f"Oxide field, upper estimate: {field/1e8:.2f} MV/cm")
print(f"Tunnel barrier: {barrier_eV:.1f} eV; mass: {mass_ratio:.2f} m_e")
print(f"Tunnelling current density, low estimate: {leak_A_m2/1e4:.1e} A/cm2")
print(f"Far-end drop from leakage, low estimate: {leak_drop_V:.1e} V")
print(f"Hafnia film: {film_nm:.0f} nm; permittivity: {film_permittivity:.0f}")
print(f"Hafnia linear charge: {linear_uC_cm2:.2f} uC/cm2")
print(f"Hafnia switched charge: {switched_uC_cm2:.1f} uC/cm2")
print(f"Switched/linear charge ratio: {switched_uC_cm2/linear_uC_cm2:.2f}")
print("success")
```

It prints:

```
Half-voltage delay, full series: 0.378748 RC
Half-voltage delay, one mode: 0.378824 RC
Second-mode shift, formula: -7.640e-05 RC
Half-voltage delay, network: 0.378748 RC
Elmore delay, quadrature: 0.500000 RC
Impulse-response variance: 0.166667 (RC)^2
Final lag under a ramp: 0.500000 RC
Single-pole half delay: 0.346574 RC
Largest modal-network difference: 3.0e-06 of step
Far-end voltage at 0.05 RC: 0.00313 of step
Far-end voltage at 0.10 RC: 0.05069 of step
Far-end voltage at 0.20 RC: 0.22769 of step
Far-end voltage at 0.50 RC: 0.62922 of step
Far-end voltage at 1.00 RC: 0.89202 of step
Far-end voltage at 2.00 RC: 0.99084 of step
Cells: 512; pitch: 0.60 um
Gate length: 0.25 um; active width: 0.30 um
Line sheet resistance: 8.0 ohm/square
Oxide thickness: 5.0 nm; step: 2.5 V
Wire capacitance: 0.15 fF/um
Line length: 307.2 um
Gate capacitance per cell: 0.5180 fF
Wire capacitance per cell: 0.0900 fF
Total R: 9.830 kohm
Total C: 311.28 fF
RC: 3.0600 ns
Half-voltage delay: 1.1590 ns
Elmore delay: 1.5300 ns
90% delay: 1.03110 RC = 3.1552 ns
Cell-discreteness Elmore shift: 2.99 ps
Driver resistance: 500 ohm
Driver shift of Elmore delay: 0.1556 ns
Driver shift of half delay: 0.1169 ns
Input edge duration: 0.50 ns
Edge shift of half delay: 8.26 ps
Gate threshold: 0.70 V; transition width: 0.10 V
Gate capacitance fraction below threshold: 0.40
Half delay with variable gate C: 0.9314 ns
Change from variable gate C: -19.6 %
Resistance temperature coefficient: 0.0030 1/K
Delay increase for 60 K rise: 18.0 %
Line inductance: 1.0 pH/um
Inductive time of flight: 9.78 ps
Oxide field, upper estimate: 5.00 MV/cm
Tunnel barrier: 3.1 eV; mass: 0.42 m_e
Tunnelling current density, low estimate: 1.9e-12 A/cm2
Far-end drop from leakage, low estimate: 3.5e-15 V
Hafnia film: 10 nm; permittivity: 30
Hafnia linear charge: 6.64 uC/cm2
Hafnia switched charge: 40.0 uC/cm2
Switched/linear charge ratio: 6.02
success
```
